\section{Two-carrier steady state in a TANOS nitride}

A nitride film fills $0<x<L$ between the tunnel oxide and the Al$_2$O$_3$ blocking layer. The electric field points along $-x$ with magnitude $F$, so electrons drift along $+x$ and holes along $-x$. Their current densities have magnitudes $J_n$ and $J_p$.

The model has two trap sites in each volume $1/N_t$: an electron trap and a hole trap, both neutral when empty. Both have capture cross section $\sigma$ and emission rate $P(F)$. A free carrier annihilates a trapped carrier of opposite sign with cross section $\sigma_r$. Band-to-band recombination and free-carrier space charge are left out.

\subsection*{General balance}

The filled electron traps, of density $n_t$, obey $\sigma J_n(N_t-n_t)=(\sigma_rJ_p+qP)n_t$. With the mirror balance for the filled hole traps, of density $p_t$,
\begin{equation}
n_t=\frac{N_t\sigma J_n}{\sigma J_n+\sigma_rJ_p+qP},\qquad
p_t=\frac{N_t\sigma J_p}{\sigma J_p+\sigma_rJ_n+qP}.
\end{equation}
Inserting these balances into the continuity equations, and using Gauss's law with permittivity $\varepsilon$, gives
\begin{equation}
\frac{dJ_n}{dx}=-\sigma_r(J_np_t+J_pn_t)=-\frac{dJ_p}{dx},\qquad
\frac{dF}{dx}=\frac{q(n_t-p_t)}{\varepsilon}.
\end{equation}
Hence $J=J_n+J_p$ is constant.

\subsection*{Closed solution}

Set $\sigma_r=\sigma$, $h=J_p/J$ and $\theta=qP/(\sigma J)$. Then
\begin{equation}
\frac{dh}{dx}=\frac{2\sigma N_t\,h(1-h)}{1+\theta},\qquad
\frac{dF}{dx}=\frac{qN_t(1-2h)}{\varepsilon(1+\theta)}.
\end{equation}
Dividing the two equations removes $\theta$, so for any $P(F)$
\begin{equation}
F=F_m+F_s\ln[4h(1-h)],\qquad F_s=\frac{q}{2\varepsilon\sigma},
\end{equation}
where $F_m$ is the field at $h=1/2$.

Let the contacts impose $h(L)=1-h(0)$, which puts $h=1/2$ at $x=L/2$. Choose the model emission law $P=P_m e^{(F-F_m)/F_s}$. Then $\theta=4\theta_mh(1-h)$ with $\theta_m=qP_m/(\sigma J)$, and integration gives
\begin{equation}
2\sigma N_t\left(x-\frac L2\right)=\ln\frac{h}{1-h}+2\theta_m(2h-1).
\end{equation}
At $x=0$ this fixes the hole share at the cathode side.

\subsection*{Numbers}

Assumed parameters are $\sigma=$ 10⁻¹³ cm$^2$, $N_t=$ 5 × 10¹⁹ cm$^{-3}$, $L=$ 6 nm, $\varepsilon/\varepsilon_0=$ 7.5, $J=$ 10⁻⁴ A/cm$^2$, $P_m=$ 60 s$^{-1}$ and $F_m=$ 0.6 V/nm. They give $\theta_m=$ 0.961, $F_s=$ 0.121 V/nm, $h(0)=$ 0.157 and $F(0)=$ 0.523 V/nm.

By symmetry $F(L)=F(0)$. Model the blocking layer as corundum with its $c$ axis along $x$ and no charge at its interface with the nitride. With the compiled static dielectric constant 11.614 (Stokey 2021), continuity of displacement gives a field of 0.338 V/nm in the Al$_2$O$_3$ at that interface.

\subsection*{Comparison without recombination}

For a pure electron current, $J_p=0$ and $p_t=0$, the general balance reduces to $n_t=N_t/(1+\theta)$. The field rises from the cathode side with slope $qN_t/\varepsilon$ where $qP\ll\sigma J$, and with half that slope where $qP=\sigma J$. Keeping $J$, the emission law and $F(L/2)=F_m$, integration from $0$ to $L/2$ gives
\begin{equation}
\ln\frac{\theta_m}{\theta(0)}+\theta_m-\theta(0)=\sigma N_tL,\qquad
\theta(0)=W\!\left(\theta_me^{\theta_m-\sigma N_tL}\right),
\end{equation}
with $W$ the principal Lambert function. The trap filling falls from 0.899 at $x=0$ to 0.510 at $x=L/2$, and $F(0)=$ 0.341 V/nm.

The field drop $F_m-F(0)$ is thus 0.259 V/nm for electrons alone and 0.0767 V/nm with both carriers. In this model the two-carrier current screens the contact field less: at equal field in $0<x<L/2$, its net trapped charge density is $1-2h$ times that of the electron current.